\section*{Density-functional tight binding from the Kohn-Sham energy: orders of error}

\section{Expanding the energy}

\textbf{Q:} Tight binding adds up orbital energies and then adds a repulsion between atoms. A sum of Kohn-Sham eigenvalues counts the electron repulsion twice. Why should a potential between atoms repair that?

\textbf{A:} Let us start from the full energy and see what is left over. I use Hartree atomic units, a closed-shell system and a local exchange-correlation (xc) functional. The density matrix is $P=\sum_i f_i|\psi_i\rangle\langle\psi_i|$ with fixed occupations $f_i$, its density is $n$, and $h$ is the kinetic energy plus the attraction of the nuclei. Then
\begin{equation}
E[P]=\mathrm{Tr}(Ph)+E_H[n]+E_{xc}[n]+E_{nn},\qquad
E_H[n]=\tfrac12\iint\frac{n(\mathbf r)n(\mathbf r')}{|\mathbf r-\mathbf r'|}.
\end{equation}
As reference take $n_0=\sum_A n_A$, a sum of densities of neutral spherical atoms, and write $n=n_0+\delta n$. The Hartree energy is quadratic in $n$, so its expansion ends by itself:
\begin{equation}
E_H[n]=E_H[n_0]+\int v_H[n_0]\,\delta n+\tfrac12\iint\frac{\delta n\,\delta n'}{|\mathbf r-\mathbf r'|}.
\end{equation}
The xc energy has a Taylor series,
\begin{equation}
E_{xc}[n]=E_{xc}[n_0]+\int v_{xc}[n_0]\,\delta n+\tfrac12\iint\delta n\,f_{xc}[n_0]\,\delta n'+R,
\end{equation}
where $f_{xc}$ is the second functional derivative and $R$ starts at third order.

\textbf{Q:} There are terms linear in $\delta n$. I expected none, and $n_0$ is not a stationary point of anything.

\textbf{A:} They do not vanish; they go into the band term. With $v=v_H[n_0]+v_{xc}[n_0]$,
\begin{equation}
\int v\,\delta n=\int v\,n-\int v\,n_0=\mathrm{Tr}(Pv)-2E_H[n_0]-\int v_{xc}[n_0]\,n_0,
\end{equation}
because $\int v_H[n_0]n_0=2E_H[n_0]$. The trace joins $\mathrm{Tr}(Ph)$ to give the Hamiltonian $H_0=h+v$ of the reference density. Collecting the rest, with $E_H-2E_H=-E_H$,
\begin{align}
E[P]&=\mathrm{Tr}(PH_0)+E_{rep}[n_0]+E_2+R,\label{eq:main}\\
E_{rep}[n_0]&=-E_H[n_0]+E_{xc}[n_0]-\int v_{xc}[n_0]\,n_0+E_{nn},\\
E_2&=\tfrac12\iint\delta n\,K\,\delta n',\qquad K=\frac{1}{|\mathbf r-\mathbf r'|}+f_{xc}[n_0].
\end{align}
The double counting is removed by $E_{rep}$, which depends on the reference atoms and not on $P$. That is why it can be tabulated.

\textbf{Q:} Is $\delta n$ small in a real molecule?

\textbf{A:} Take water with O--H distance 0.96~\AA{} and angle $104.5^\circ$, in the local density approximation (Slater exchange, VWN correlation) and the cc-pVDZ basis. The reference atoms are spherical and not spin-polarized. Bonding displaces 0.60 electrons, measured by $\frac12\int|\delta n|$. At the Kohn-Sham density matrix,
\begin{equation}
E-\mathrm{Tr}(PH_0)-E_{rep}=0.0377,\quad E_2=0.0387,\quad R=-0.0010\ \text{hartree}.
\end{equation}
So the second-order term carries nearly all of what the first two terms miss. When $\delta n$ is scaled from 0.04 to 0.02 of its full value, the remainder without $E_2$ falls by 4.00 and the remainder with $E_2$ by 8.10: quadratic and cubic. These energies refer to this functional and basis; in cc-pVTZ and aug-cc-pVDZ the displaced charge is 0.59 and 0.57 electrons, $E_2$ is 0.0391 and 0.0375, and $R$ is $-0.0010$ and $-0.0008$ hartree. Basis-set error, the error of the functional and the spin polarization of free atoms are left out.

\section{Dropping the second-order term}

\textbf{Q:} That was for a known $P$. In a calculation I do not have the Kohn-Sham $P$. If I drop $E_2$ and minimize what remains, the orbitals are wrong as well. Is the error still quadratic?

\textbf{A:} It is. Minimizing $\mathrm{Tr}(PH_0)$ fills the lowest eigenstates of $H_0$ and gives the Harris-Foulkes energy
\begin{equation}
E_{HF}[n_{in}]=\sum_i f_i\varepsilon_i[n_{in}]+E_{rep}[n_{in}],
\end{equation}
where I now call the reference $n_{in}$, since I want to vary it. Let $n_{out}$ be the density of the eigenstates. If $n_{in}$ changes by $dn$, the potential changes by $dv=\int K\,dn'$. The orbitals stay normalized, so their first-order change does not affect the eigenvalues (Hellmann-Feynman), and
\begin{equation}
d\sum_i f_i\varepsilon_i=\int n_{out}\,dv .
\end{equation}
For the other part,
\begin{equation}
dE_{rep}=-\int v_H\,dn+\int v_{xc}\,dn-\int v_{xc}\,dn-\int n_{in}\,dv_{xc}=-\int n_{in}\,dv,
\end{equation}
where the symmetry of the Coulomb kernel was used: $\int v_H[n_{in}]\,dn=\int n_{in}\,dv_H$. The sum is
\begin{equation}
dE_{HF}=\iint (n_{out}-n_{in})\,K\,dn'.\label{eq:slope}
\end{equation}
At self-consistency $n_{out}=n_{in}$ and the slope is zero. There $\delta n=0$ as well, so by (\ref{eq:main}) the value is $E_{KS}$, the Kohn-Sham energy.

\textbf{Q:} Then what is the coefficient of the quadratic error?

\textbf{A:} Follow the line $n_{in}=n_{KS}+s\,d$ from $s=0$ to 1. To first order the output is $n_{KS}+s\,d_{out}$. Equation (\ref{eq:slope}) gives
\begin{equation}
E_{HF}-E_{KS}\simeq\int_0^1\! s\,ds\iint(d_{out}-d)K d'
=\tfrac12\iint(n_{in}-n_{KS})\,K\,(n_{out}-n_{in})',\label{eq:hferr}
\end{equation}
with $K$ taken at $n_{KS}$. This assumes a gap, so that the occupied states change smoothly. If levels cross at the Fermi energy, the linear response used here fails.

\textbf{Q:} A minimum should lie above the true energy. Does this one?

\textbf{A:} Not in general, because the functional being minimized is not the Kohn-Sham functional. Write $d_{out}=\chi Kd$, where $\chi$ is the density response of independent electrons. In shorthand for the integrals, the error is $-\frac12 dKd+\frac12(Kd)\chi(Kd)$. The second term is a second-order perturbation energy of filled lowest levels and cannot be positive. The first is not positive when $dKd\ge0$. Coulomb repulsion favours that, but $f_{xc}$ is negative in exchange and works against it, so the sign is not guaranteed.

In water with the atomic reference the pieces are
\begin{equation}
E_{HF}=-42.81958-33.11096=-75.93054\ \text{hartree},
\end{equation}
against $E_{KS}=-75.8548$ hartree. The error is $-0.0757$ hartree ($-2.06$ eV). That is 14\% of the 0.5296 hartree by which the molecule lies below its reference atoms. In cc-pVTZ and aug-cc-pVDZ the error is $-0.082$ and $-0.084$ hartree, about 15\%. The estimate (\ref{eq:hferr}) gives $-0.0670$ hartree, so higher orders matter at full $\delta n$. With 0.02 of the density difference, estimate and error agree to within 1\%, and halving the difference from 0.04 divides the error by 4.03.

\section{Keeping the second-order term}

\textbf{Q:} Now keep $E_2$ and minimize again. The orbitals respond to a truncated energy. Why should the result be better than quadratic?

\textbf{A:} Call the truncated functional $F_2=\mathrm{Tr}(PH_0)+E_{rep}+E_2$, so that $E=F_2+R$. A change $dP$ with density change $dn$ gives
\begin{equation}
dF_2=\mathrm{Tr}(dP\,H_0)+\iint dn\,K\,\delta n',
\end{equation}
so the orbitals come from $H_0+\int K\,\delta n'$, which must be solved self-consistently. Let $P_{KS}$ be the minimum of $E$ and $P_2$ the local minimum of $F_2$ next to it. It is only local. The kernel $f_{xc}[n_0]$ goes as $-n_0^{-2/3}$, so charge placed where $n_0$ is very small lowers $E_2$ without limit. In water, with one empty s function added 4~\AA{} from the oxygen and 1\% of the highest occupied orbital moved into it, $F_2$ lies 6.7 hartree below $E_{KS}$ while $E$ rises by 0.02 hartree. Provided $P_{KS}$ lies in the basin of $P_2$, each is at least as good as the other in its own functional:
\begin{align}
F_2[P_2]&\le F_2[P_{KS}]=E_{KS}-R[P_{KS}],\\
F_2[P_2]&=E[P_2]-R[P_2]\ge E_{KS}-R[P_2].
\end{align}
Hence
\begin{equation}
-R[P_2]\le F_2[P_2]-E_{KS}\le -R[P_{KS}].\label{eq:bounds}
\end{equation}
The two stationarity conditions differ by the gradient of $R$, which is quadratic in $\delta n$. If the minimum is not soft, the two densities therefore differ at second order, both bounds are cubic, and so is the error between them.

For water the bounds are 0.00098 and 0.00103 hartree, and the error is 0.00101 hartree (0.027 eV), about 75 times smaller in size than the Harris-Foulkes error. In cc-pVTZ and aug-cc-pVDZ the error is 0.00097 and 0.00081 hartree, and the factor is 84 and 104.

\textbf{Q:} Does that error fall by eight when the density difference is halved?

\textbf{A:} Not on every path at the scales tried. If the reference is moved from the atoms towards the molecule, until 0.04 and then 0.02 of the difference remains, the error falls by 6.98. This path, the split of the remainder below and the field case are computed on a coarser integration grid than the other water numbers; the ratio 6.98 and the figures for the points with $n_0>2n$ are reported, not tested. The Taylor series explains how this can happen. For exchange the energy density goes as $n^{4/3}$, so its third derivative goes as $n^{-5/3}$, and successive terms of the series shrink by a factor of order $\delta n/n$. The condition is that $\delta n$ be small compared with the local density, not merely small. Near the end of this path the reference is $n+s(n_0-n)$, so the relative difference is about $s(n_0-n)/n$. It exceeds $s$ wherever $n_0>2n$, and where $n_0\gg n$ it is many times $s$, so the terms beyond third order stay visible at a scale that looks small.

The numbers support this. Points with $n_0>2n$ supply 91\% of the absolute xc remainder at $s=0.02$, and their part falls by 6.97. At all other points it falls by 7.93. I would guess that the first group lies in the outer tails, where free atoms are more diffuse than the molecule, but the calculation sorts points by density ratio and not by position.

\textbf{Q:} Then show me a self-consistent case that is in the cubic regime.

\textbf{A:} Take the field-free density of water as reference and switch on a weak field along the symmetry axis. The density difference is then proportional to the field at leading order. Halving the field from 0.01 to 0.005 atomic units reduces the odd part of the error by 8.03. A quadratic error would appear in the even part and fall by 4; the even part falls by 16, as a fourth-order term does.

\section{The repulsive term}

\textbf{Q:} You call $E_{rep}$ a repulsion, but it contains $-E_H[n_0]$, and in water it is $-33.1$ hartree.

\textbf{A:} The large negative value comes from single-atom terms, which cancel when the atoms are subtracted; the part between atoms is positive here. Insert $n_0=\sum_A n_A$. The electrostatic part splits into one-centre terms and, for each pair at distance $R_{AB}$,
\begin{equation}
\frac{Z_AZ_B}{R_{AB}}-\iint\frac{n_A(\mathbf r)\,n_B(\mathbf r')}{|\mathbf r-\mathbf r'|}.
\end{equation}
Seen from outside, a spherical cloud of $Z_B$ electrons acts like a point charge. Once the clouds no longer overlap, the integral equals $Z_AZ_B/R_{AB}$ and the pair term vanishes. Neutral reference atoms are what makes it short-ranged.

The xc part, $X[n]=E_{xc}[n]-\int v_{xc}n$, is not linear or quadratic in $n$. Its pair term is $X[n_A+n_B]-X[n_A]-X[n_B]$, which also needs overlap. The whole O--H pair term is
\begin{center}
\begin{tabular}{lcccc}
distance (\AA) & 0.96 & 1.50 & 3.00 & 5.00\\
energy (hartree) & 0.6724 & 0.1075 & 0.0006 & 0.000001
\end{tabular}
\end{center}
It is positive at these distances, hence the name. The values are not converged in the basis, least of all the long-range ones, which follow the tails of the atomic densities: cc-pVTZ gives 0.710, 0.122, 0.0010 and 0.000002 hartree, and aug-cc-pVDZ gives 0.729, 0.134, 0.0021 and 0.00003 hartree.

\textbf{Q:} And for three overlapping atoms?

\textbf{A:} Then $X$ has a three-body part, which a pair potential drops. In water it is $-0.0047$ hartree. That is small beside the two O--H repulsions, $2\times0.6724=1.345$ hartree, but more than four times the error of the self-consistent second-order energy. The pair form is thus a further approximation, with its own error that the order in $\delta n$ does not control.

\section{From a density to atomic charges}

\textbf{Q:} $E_2$ is still a double integral over a density. Tight binding has a few charges.

\textbf{A:} Here a model enters. Replace $\delta n$ by spherical clouds, $\delta n\approx\sum_A\Delta q_A F_A$ with $\int F_A=1$, where $\Delta q_A$ is the number of excess electrons on atom $A$. Then
\begin{equation}
E_2\approx\tfrac12\sum_{AB}\gamma_{AB}\,\Delta q_A\Delta q_B .
\end{equation}
Choose $F=\tau^3e^{-\tau r}/(8\pi)$ and keep the Coulomb part of $K$ between atoms. The transform of the cloud is
\begin{equation}
\tilde F(k)=\frac{4\pi}{k}\int_0^\infty\! r\sin(kr)\,\frac{\tau^3e^{-\tau r}}{8\pi}\,dr
=\frac{\tau^3}{2k}\,\frac{2\tau k}{(k^2+\tau^2)^2}=\frac{\tau^4}{(k^2+\tau^2)^2}.
\end{equation}
So $\gamma_{AB}$ is the inverse transform of $4\pi\tilde F_A\tilde F_B/k^2$. The standard pair is $4\pi/(k^2+p^2)\to e^{-pR}/R$. Since $d(k^2+p^2)^{-m}/d(p^2)=-m(k^2+p^2)^{-m-1}$ and $d/d(p^2)=(2p)^{-1}d/dp$, applying $-(2mp)^{-1}d/dp$ to the result for power $m$ of the denominator gives the result for power $m+1$. For powers 2, 3 and 4 this yields
\begin{equation}
\frac{e^{-pR}}{2p},\qquad \frac{(1+pR)e^{-pR}}{8p^3},\qquad \frac{(3+3pR+p^2R^2)e^{-pR}}{48p^5}.
\end{equation}

For equal exponents put $u=\tau^2/(k^2+\tau^2)$. Since $1-u=k^2/(k^2+\tau^2)$,
\begin{equation}
\frac{u^4}{k^2}=\frac1{k^2}-\frac{1-u^4}{k^2}=\frac1{k^2}-\frac{1+u+u^2+u^3}{k^2+\tau^2}.
\end{equation}
Transforming term by term and adding, with $\frac12+\frac18+\frac1{16}=\frac{11}{16}$ and $\frac18+\frac1{16}=\frac3{16}$,
\begin{equation}
\gamma=\frac1R-e^{-\tau R}\left(\frac1R+\frac{11\tau}{16}+\frac{3\tau^2R}{16}+\frac{\tau^3R^2}{48}\right).
\end{equation}

For unequal exponents $a,b$ put $x=k^2$ and $D=b^2-a^2$. The function $a^4b^4/[x(x+a^2)^2(x+b^2)^2]$ has residue 1 at $x=0$. At $x=-a^2$ the coefficient of $(x+a^2)^{-2}$ is $-a^2b^4/D^2$. That of $(x+a^2)^{-1}$ is the derivative
\begin{equation}
\frac{d}{dx}\frac{a^4b^4}{x(x+b^2)^2}\bigg|_{-a^2}=-\frac{b^4}{D^2}+\frac{2a^2b^4}{D^3}=\frac{b^4(3a^2-b^2)}{D^3}.
\end{equation}
The terms at $-b^2$ follow by exchanging $a$ and $b$. Therefore
\begin{equation}
\gamma_{AB}=\frac1R+g(a,b)+g(b,a),\quad
g(a,b)=e^{-aR}\left[\frac{b^4(3a^2-b^2)}{(b^2-a^2)^3R}-\frac{ab^4}{2(b^2-a^2)^2}\right].
\end{equation}
Far apart, both forms become $1/R$, the repulsion of point charges. For equal exponents and $R\to0$ the $1/R$ terms cancel and $\gamma\to\tau-\frac{11}{16}\tau=\frac5{16}\tau$. Both formulas are tested against real-space integration.

\textbf{Q:} What fixes $\tau$?

\textbf{A:} The energy of one atom. If its valence shell holds $N$ electrons, the model energy is $\frac12\gamma_{AA}\Delta q^2$ beyond the linear term, so set $\gamma_{AA}=U=d^2E/dN^2$ and $\tau=16U/5$. At the energy minimum, orbital changes contribute nothing at first order, so adding $dN$ to the shell costs $dE=\varepsilon\,dN$ (Janak's theorem), and $U=d\varepsilon/dN$. Energy curvature and level slope agree: $U_O=0.561$ and $U_H=0.440$ hartree in the cc-pVDZ basis. These values depend on the basis: cc-pVTZ gives 0.526 and 0.421 hartree, and aug-cc-pVDZ, with diffuse functions, gives 0.496 and 0.409 hartree.

\textbf{Q:} By your expansion, $\gamma_{AA}$ should be the integral of $K$ over the shell density. Is that the same number?

\textbf{A:} No. The frozen-shell integral is 0.721 hartree for oxygen and 0.486 for hydrogen. With frozen orbitals the energy lies on or above the relaxed $E(N)$, and the two curves touch at the neutral atom, so the relaxed curvature cannot be larger. In the full expansion, relaxation is a change in the shape of the orbitals in $P$. It raises $\mathrm{Tr}(PH_0)$, because the frozen orbitals are eigenstates of $H_0$, and it lowers $E_2$ by a larger amount. A minimal basis has no freedom for it within an atom, and using $U$ puts it back in an averaged way. This is a modelling choice and not a Taylor coefficient.

\textbf{Q:} How much of $E_2$ survives in water?

\textbf{A:} The exponents are $\tau_O=16(0.5609)/5=1.795$ and $\tau_H=1.409$ bohr$^{-1}$. They give $\gamma_{OH}=0.393$ hartree, where point charges would give 0.551, and $\gamma_{HH}=0.298$ hartree. Mulliken analysis of the Kohn-Sham $P$ gives $\Delta q_O=0.2925$ and $\Delta q_H=-\frac12\Delta q_O$. Inserting the latter,
\begin{align}
E_2^{\gamma}&=\tfrac12\Delta q_O^2\left(U_O+\tfrac12U_H-2\gamma_{OH}+\tfrac12\gamma_{HH}\right)\nonumber\\
&=\tfrac12(0.0856)(0.561+0.220-0.786+0.149)=0.0062\ \text{hartree}.
\end{align}
The on-site cost of charging the atoms (0.781) and the O--H attraction (0.786) nearly cancel, and what remains is close to the repulsion between the two hydrogen charges (0.149). The cancellation is less close with the $U$ of larger bases: in aug-cc-pVDZ the first two terms are 0.700 and 0.739, and the bracket falls from 0.144 to 0.105.

The full $E_2$ is 0.0387 hartree, so the charge model retains 16\% of it. With the same charges, but frozen-shell densities and the full $K$, the value is 0.0103 hartree. With these charges most of the loss therefore occurs before $\gamma$ is introduced. Much of it comes from the size of the Mulliken charge and not from the spherical form: the charge that best fits $\delta n$ in the metric $K$, $\Delta q_O=0.47$, keeps 68\% of $E_2$ with frozen-shell densities and 41\% with $\gamma$. What is discarded is the rest of $\delta n$, such as atomic dipoles and charge gathered in the bonds, together with its coupling to the monopoles. The fraction goes as the square of the charge, so it depends on how the charge is defined and on the basis. In cc-pVDZ, Hirshfeld charges give 19\% and charges fitted to the dipole give 89\%; Mulliken charges give 28\% in cc-pVTZ and 4\% in aug-cc-pVDZ.

\textbf{Q:} So the cubic error does not carry over to the charge model?

\textbf{A:} It does not. The cubic order holds for $F_2$ with the full $\delta n$ and the full kernel. The monopole model omits part of $E_2$ itself, and that omission is quadratic in $\delta n$, the same order as the Harris-Foulkes error. What the model does keep is the second-order energy of the charges transferred between atoms, including its long-range $1/R$ part, which neither the band term of neutral atoms nor a short-ranged pair repulsion contains.

\section*{Table of computed values}
\begin{verbatim}
Water, LDA (Slater + VWN), cc-pvdz: O-H 0.96 angstrom, angle 104.5 degrees
electrons displaced, half integral of |dn|: 0.5980
Kohn-Sham energy: -75.854828 hartree
sum of spherical unpolarized atoms: -75.325259 hartree
Kohn-Sham energy minus atoms: -0.529569 hartree
band term, sum of f*eps at n0: -42.819583 hartree
E_rep[n0] including one-centre terms: -33.110957 hartree
Harris-Foulkes energy: -75.930540 hartree
Harris-Foulkes error: -0.075712 hartree = -2.0602 eV
second-order prediction of that error: -0.066981 hartree
Kohn-Sham energy of output density, minus minimum: 0.095742 hartree
self-consistent second-order energy: -75.853822 hartree
its error: 0.001006 hartree = 0.0274 eV
bounds on that error: 0.000979 to 0.001033 hartree
At the Kohn-Sham P: E - Tr(P H[n0]) - E_rep: 0.037699 hartree
At the Kohn-Sham P: E2 with full dn: 0.038733 hartree
At the Kohn-Sham P: remainder after E2: -0.001033 hartree
Error ratios when density difference is halved (scale 0.04 to 0.02):
  expansion about n0 without E2: 3.999
  expansion about n0 with E2: 8.101
  Harris-Foulkes minimum: 4.027
  second-order minimum, atomic path (not asserted): 6.980
    its errors: 5.956e-07 and 8.533e-08 hartree
    xc remainder where |n0-n| <= n: ratio 7.925
    xc remainder elsewhere: ratio 6.971, share 0.912
Second-order minimum, field 0.01 to 0.005 atomic units:
  odd part 1.035e-07 to 1.289e-08 hartree, ratio 8.029
  even part -8.614e-09 to -5.374e-10 hartree
Harris error at scale 0.02: -2.7712e-05 hartree, predicted -2.7496e-05 hartree
O-H pair repulsion at 0.96 angstrom: 0.672384 hartree
O-H pair repulsion at 1.50 angstrom: 0.107487 hartree
O-H pair repulsion at 3.00 angstrom: 0.000646 hartree
O-H pair repulsion at 5.00 angstrom: 0.000001 hartree
three-body part of E_rep in water: -0.004677 hartree
O: U from level slope 0.5609, from energy curvature 0.5609, frozen shell 0.7205 hartree
O: tau = 1.7950 1/bohr
H: U from level slope 0.4404, from energy curvature 0.4404, frozen shell 0.4861 hartree
H: tau = 1.4092 1/bohr
O-H distance 1.8141 bohr, H-H distance 2.8688 bohr
gamma_OH = 0.3930 hartree, 1/R = 0.5512 hartree
gamma_HH = 0.2983 hartree, 1/R = 0.3486 hartree
Mulliken excess electrons: O 0.2925, each H -0.1463
E2 from spherical frozen-shell monopoles, full kernel: 0.010277 hartree
E2 from gamma model: 0.006172 hartree
\end{verbatim}
